**Surface energy of jellium and the work done by its bulk pressure**

The program tests the relation $\sigma_J=\sigma_S-p\ell$. Here $\sigma_J$ and $\sigma_S$ are the surface energies of jellium and stabilized jellium, $p$ is the bulk pressure of jellium, and $\ell$ is the number of electrons per area outside the background, averaged over the switching on of the stabilizing potential and divided by the bulk density. Self-consistent LDA slabs supply both surface energies from total energies, and the program asserts that their difference agrees with $p\ell$ within 0.5% at aluminium's density and lies between the variational bounds at all four tabulated densities. It also asserts the force balance at the background edge, the value of the stabilizing potential obtained from a spherical ionic cell, agreement of the functional with libxc, and stability of the two surface energies at aluminium's density, within $0.02\ \mathrm{J/m^2}$, on a finer grid with thicker slabs. At $r_s=2.07$ bohr the output gives $\sigma_J=-0.607$ and $\sigma_S=0.923\ \mathrm{J/m^2}$, with $p\ell=1.530\ \mathrm{J/m^2}$. The surface energy of jellium changes sign at $r_s=2.39$ bohr, whereas the pressure vanishes at 4.185 bohr. Positive pressure alone therefore does not make the surface energy negative.

## Check in Python

```python
"""Surface energy of jellium and the pressure of its bulk (LDA, Kohn-Sham slabs).

Result under test: sigma_jellium = sigma_stabilized - p*ell.
  p      bulk pressure n^2 de/dn of the uniform electron gas of density n
  ell    (electrons per area outside the background, averaged over the
         switching on of the stabilizing potential) divided by n
  sigma  surface energy per area of one face
The stabilizing potential D = -p/n acts inside the background. For ions
in neutral spherical cells whose density-dependent energy cancels the bulk
pressure, it is the mean ion potential relative to that of the background.
The electron gas itself still exerts p.
Positive p alone does not make sigma_jellium negative.
Hartree atomic units are used internally; rs is the density radius in bohr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
EV = HARTREE / const.e
J_M2 = HARTREE / BOHR**2
GPA = HARTREE / BOHR**3 / 1e9
pi = np.pi


def density(rs):
    return 3 / (4 * pi * rs**3)


def xc(n):
    """Exchange-correlation energy per electron and potential."""
    n = np.maximum(n, 1e-25)
    rs = (3 / (4 * pi * n))**(1 / 3)
    ex = -0.75 * (3 * n / pi)**(1 / 3)
    A, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    q = 2 * A * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq = 2 * A * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / q)
    ec = -2 * A * (1 + a1 * rs) * log
    dec = -2 * A * a1 * log + 2 * A * (1 + a1 * rs) * dq / (q * (q + 1))
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def kinetic_bulk(n):
    return 0.3 * (3 * pi**2 * n)**(2 / 3)


def e_bulk(n):
    return kinetic_bulk(n) + xc(n)[0]


def p_over_n(n):
    exc, vxc = xc(n)
    return 2 * kinetic_bulk(n) / 3 + vxc - exc


def slab(rs, strength, cells, period):
    """Self-consistent slab, thickness = cells * grid spacing.
    period = number of grid cells in half a Fermi wavelength."""
    n0 = density(rs)
    kf = (3 * pi**2 * n0)**(1 / 3)
    h = pi / (kf * period)
    vac = int(np.ceil(13 / h))
    N = cells + 2 * vac
    z = (np.arange(1, N + 1) - (N + 1) / 2) * h
    L = cells * h
    a = L / 2
    D = -strength * p_over_n(n0)
    first, last = vac, vac + cells - 1
    inside = np.zeros(N)
    inside[first:last + 1] = 1
    # end-corrected midpoint weights for integrals over the background
    weight = inside.copy()
    weight[[first, last]] = 23 / 24
    weight[[first - 1, last + 1]] = 1 / 24
    j = np.arange(1, N + 1)
    U = np.sqrt(2 / (N + 1)) * np.sin(pi * np.outer(j, j) / (N + 1))
    T = (U * (0.5 * (pi * j / ((N + 1) * h))**2)) @ U
    # planar Coulomb kernel, with quadrature correction at its kink
    K = -2 * pi * h * (np.abs(z[:, None] - z) + h / 6 * np.eye(N))
    v_back = np.where(np.abs(z) < a, 2 * pi * n0 * (z**2 + a**2),
                      4 * pi * n0 * a * np.abs(z))
    # Thomas-Fermi screening as preconditioner of the iteration
    chi = inside * kf / pi**2
    P = np.linalg.inv(np.eye(N) + K @ (np.diag(chi)
                      - np.outer(chi, chi) / chi.sum()))
    v = -(kf**2 / 2 + 0.14) / (1 + np.exp((np.abs(z) - a) / 0.8))
    xs, gs = [], []
    converged = False
    for _ in range(100):
        H = T + np.diag(v)
        eps, psi = eigh(H, subset_by_index=[0, 19])
        mu = np.min((pi * n0 * L + np.cumsum(eps)) / np.arange(1, 21))
        occ = np.maximum(mu - eps, 0) / pi
        n = (psi**2) @ occ / h
        exc, vxc = xc(n)
        v_es = v_back + K @ n
        residual = v_es + vxc + D * weight - v
        if np.max(np.abs(residual)) < 1e-6:
            converged = True
            break
        g = P @ residual
        xs.append(v.copy())
        gs.append(g)
        xs, gs = xs[-7:], gs[-7:]
        step = 0.6 * g
        if len(xs) > 1:
            dx = np.diff(np.array(xs), axis=0).T
            dg = np.diff(np.array(gs), axis=0).T
            c = np.linalg.lstsq(dg, g, rcond=1e-10)[0]
            step = step - (dx + 0.6 * dg) @ c
        v = v + step
    assert converged, "self-consistency not reached"
    Ts = np.sum(occ * eps + pi * occ**2 / 2) - h * v @ n
    Ees = h * n @ v_back + 0.5 * h * n @ (K @ n) - pi * n0**2 * L**3 / 3
    Exc = h * n @ exc
    spill = n0 * L - h * weight @ n
    total = Ts + Ees + Exc - D * spill
    n_edge = (9 * (n[last] + n[last + 1]) - n[last - 1] - n[last + 2]) / 16
    v_edge = 4 * pi * n0 * a**2 - 2 * pi * (
        h * n @ np.abs(a - z) - h**2 / 12 * n_edge)
    mid = (N - period) // 2
    v_mid = np.mean(v_es[mid:mid + period])
    return np.array([
        (total - n0 * L * e_bulk(n0)) / 2,
        (Ts - n0 * L * kinetic_bulk(n0)) / 2,
        Ees / 2,
        (Exc - n0 * L * xc(n0)[0]) / 2,
        spill / 2,
        -mu,
        mu - v_edge + D * (n_edge / n0 - 1),
        v_edge - v_mid])


SIG, KIN, ES, XC, SPILL, WORK, EDGE, RISE = range(8)


def surface(rs, strength=0.0, period=None, halfwaves=8):
    """Average over four thicknesses spanning half a Fermi wavelength."""
    if period is None:
        period = 12 if rs < 2.8 else 20
    return np.mean([slab(rs, strength, halfwaves * period + k * period // 4,
                         period) for k in range(4)], axis=0)


# --- functional and bulk pressure ---
test_n = density(np.array([1.0, 2.07, 4.0, 8.0]))
ref = libxc.eval_xc("lda,pw", test_n, spin=0, deriv=1)
assert np.allclose(xc(test_n)[0], np.ravel(ref[0]), atol=1e-5)
assert np.allclose(xc(test_n)[1], np.ravel(ref[1][0]), atol=1e-5)

rs_al, z_ion = 2.07, 3
n_al = density(rs_al)
pn_al = p_over_n(n_al)
p_al = n_al * pn_al
vol, dvol = 1 / n_al, 1e-4 / n_al
p_numeric = -(e_bulk(1 / (vol + dvol)) - e_bulk(1 / (vol - dvol))) / (2 * dvol)
assert abs(p_numeric / p_al - 1) < 1e-5
rs_eq = brentq(lambda r: p_over_n(density(r)), 3, 6)


# --- ions in neutral spherical cells: mean potential at zero total pressure ---
def cell_energy(n, rc):
    r0 = (3 * z_ion / (4 * pi * n))**(1 / 3)
    attraction = quad(lambda r: -4 * pi * r * n, rc, r0)[0]
    return e_bulk(n) + 0.6 * z_ion / r0 + attraction


def cell_slope(rc):
    d = 1e-4 * n_al
    return (cell_energy(n_al + d, rc) - cell_energy(n_al - d, rc)) / (2 * d)


rc_al = brentq(cell_slope, 0.3, 2.5)
r_cell = z_ion**(1 / 3) * rs_al
ion_part = quad(lambda r: -z_ion / r * 4 * pi * r**2, rc_al, r_cell)[0]
back_part = quad(lambda r: -z_ion * (3 - (r / r_cell)**2) / (2 * r_cell)
                 * 4 * pi * r**2, 0, r_cell)[0]
D_cell = (ion_part - back_part) / (4 * pi * r_cell**3 / 3)
D_formula = -0.3 * z_ion / r_cell + 2 * pi * n_al * rc_al**2
assert abs(D_cell + pn_al) < 1e-6
assert abs(D_cell - D_formula) < 1e-8

# --- both models at the valence density of aluminium ---
jel = surface(rs_al)
sta = surface(rs_al, 1.0)
gain = sta[SIG] - jel[SIG]
assert jel[SIG] < 0 < sta[SIG]
assert pn_al * sta[SPILL] < gain < pn_al * jel[SPILL]

x, w = np.polynomial.legendre.leggauss(3)
mean_spill = sum(wi / 2 * surface(rs_al, (xi + 1) / 2)[SPILL]
                 for xi, wi in zip(x, w))
ell = mean_spill / n_al
assert abs(p_al * ell / gain - 1) < 5e-3

# residual quantum-size oscillations set the tolerances of these tests
assert abs(jel[EDGE] - e_bulk(n_al)) < 2e-3
assert abs(sta[EDGE] - e_bulk(n_al)) < 2e-3
assert abs(jel[RISE] / pn_al - 1) < 0.04
jel_fine = surface(rs_al, 0.0, 16, 11)
sta_fine = surface(rs_al, 1.0, 16, 11)
assert abs(jel_fine[SIG] - jel[SIG]) * J_M2 < 0.02
assert abs(sta_fine[SIG] - sta[SIG]) * J_M2 < 0.02

# --- sign change and other densities ---
rs_zero = brentq(lambda r: surface(r)[SIG] * J_M2, 2.2, 2.7, xtol=1e-3)
rows = [(rs_al, jel, sta)]
for r in (rs_zero, 3.0, 5.0):
    rows.append((r, surface(r), surface(r, 1.0)))
for r, a_j, a_s in rows:
    pn = p_over_n(density(r))
    diff = a_s[SIG] - a_j[SIG]
    assert a_s[SIG] > 0
    assert pn * a_s[SPILL] < diff < pn * a_j[SPILL]
    assert abs(a_j[EDGE] - e_bulk(density(r))) < 2e-3
assert abs(rows[1][1][SIG]) * J_M2 < 0.01
assert rs_zero < 3.0 < rs_eq < 5.0
assert p_over_n(density(3.0)) > 0 and rows[2][1][SIG] > 0
assert p_over_n(density(5.0)) < 0 and rows[3][2][SIG] < rows[3][1][SIG]

print("LDA with Perdew-Wang correlation; planar Kohn-Sham slabs")
print(f"density radius rs used for aluminium: {rs_al:.2f} bohr")
print(f"valence z: {z_ion}")
print(f"electron density n: {n_al:.5f} bohr^-3")
print(f"bulk energy per electron e: {e_bulk(n_al) * EV:.3f} eV")
print(f"bulk pressure p: {p_al * GPA:.1f} GPa")
print(f"bulk pressure p (atomic units): {p_al:.6f} hartree/bohr^3")
print(f"p/n: {pn_al * EV:.3f} eV")
print(f"electrostatic rise, bulk to edge: {jel[RISE] * EV:.3f} eV")
print(f"rs where the bulk pressure vanishes: {rs_eq:.3f} bohr")
print(f"empty-core radius for zero pressure: {rc_al:.3f} bohr")
print(f"cell average of stabilizing potential D: {D_cell * EV:.3f} eV")
print("Jellium at the density of aluminium")
print(f"  kinetic part of sigma: {jel[KIN] * J_M2:.3f} J/m^2")
print(f"  electrostatic part: {jel[ES] * J_M2:.3f} J/m^2")
print(f"  exchange-correlation part: {jel[XC] * J_M2:.3f} J/m^2")
print(f"  sigma: {jel[SIG] * J_M2:.3f} J/m^2")
print(f"  spilled electrons S(0): {jel[SPILL]:.5f} bohr^-2")
print(f"  work function: {jel[WORK] * EV:.2f} eV")
print("Stabilized jellium at the same density")
print(f"  sigma: {sta[SIG] * J_M2:.3f} J/m^2")
print(f"  spilled electrons S(1): {sta[SPILL]:.5f} bohr^-2")
print(f"  work function: {sta[WORK] * EV:.2f} eV")
print("Work of expansion")
print(f"  mean spilled electrons: {mean_spill:.5f} bohr^-2")
print(f"  length ell: {ell:.4f} bohr")
print(f"  p*ell: {p_al * ell * J_M2:.3f} J/m^2")
print(f"  difference of the two sigmas: {gain * J_M2:.3f} J/m^2")
print(f"  lower bound: {pn_al * sta[SPILL] * J_M2:.3f} J/m^2")
print(f"  upper bound: {pn_al * jel[SPILL] * J_M2:.3f} J/m^2")
print("Thicker slabs and finer grid")
print(f"  sigma, jellium: {jel_fine[SIG] * J_M2:.3f} J/m^2")
print(f"  sigma, stabilized: {sta_fine[SIG] * J_M2:.3f} J/m^2")
print(f"rs where sigma of jellium changes sign: {rs_zero:.2f} bohr")
print("rs (bohr, rounded) | p at unrounded rs (GPa) | sigma jellium | sigma stabilized (J/m^2)")
for r, a_j, a_s in rows:
    p = density(r) * p_over_n(density(r)) * GPA
    print(f"  {r:.2f} | {p:.2f} | {a_j[SIG] * J_M2:.3f}"
          f" | {a_s[SIG] * J_M2:.3f}")
print("every check passed")
```

It prints:

```
LDA with Perdew-Wang correlation; planar Kohn-Sham slabs
density radius rs used for aluminium: 2.07 bohr
valence z: 3
electron density n: 0.02692 bohr^-3
bulk energy per electron e: -0.205 eV
bulk pressure p: 72.4 GPa
bulk pressure p (atomic units): 0.002461 hartree/bohr^3
p/n: 2.489 eV
electrostatic rise, bulk to edge: 2.489 eV
rs where the bulk pressure vanishes: 4.185 bohr
empty-core radius for zero pressure: 1.114 bohr
cell average of stabilizing potential D: -2.489 eV
Jellium at the density of aluminium
  kinetic part of sigma: -4.641 J/m^2
  electrostatic part: 1.072 J/m^2
  exchange-correlation part: 2.962 J/m^2
  sigma: -0.607 J/m^2
  spilled electrons S(0): 0.01178 bohr^-2
  work function: 3.77 eV
Stabilized jellium at the same density
  sigma: 0.923 J/m^2
  spilled electrons S(1): 0.00977 bohr^-2
  work function: 4.25 eV
Work of expansion
  mean spilled electrons: 0.01075 bohr^-2
  length ell: 0.3993 bohr
  p*ell: 1.530 J/m^2
  difference of the two sigmas: 1.530 J/m^2
  lower bound: 1.391 J/m^2
  upper bound: 1.677 J/m^2
Thicker slabs and finer grid
  sigma, jellium: -0.607 J/m^2
  sigma, stabilized: 0.923 J/m^2
rs where sigma of jellium changes sign: 2.39 bohr
rs (bohr, rounded) | p at unrounded rs (GPa) | sigma jellium | sigma stabilized (J/m^2)
  2.07 | 72.42 | -0.607 | 0.923
  2.39 | 30.40 | -0.000 | 0.684
  3.00 | 6.46 | 0.224 | 0.385
  5.00 | -0.36 | 0.098 | 0.087
every check passed
```
